# Small-signal relaxation of a bulk trap at its Fermi-level crossing

**Situation.** An n-type Schottky diode under reverse bias contains a uniform density $N_T$ of electron traps, much smaller than the free-electron density $N$ of the neutral bulk. A trap is neutral when empty and exchanges electrons with the conduction band only. Its occupancy $f$ obeys

$$\frac{df}{dt}=c\,n\,(1-f)-e f ,\qquad (1)$$

where $n$ is the local free-electron density, $c$ the capture coefficient and $e$ the emission rate. In this text $e$ never denotes a charge; the elementary charge is $q>0$. The free electrons are non-degenerate and stay in quasi-equilibrium with the neutral bulk, so that their quasi-Fermi level $E_F$ is flat through the region of interest.

The effective trap level $E_T$ is defined by $f=1/2$ when $E_F=E_T$. It lies $D$ below the conduction-band edge. The metal is at $x=0$.

**(a) Express $e$ through $c$ and $D$. Linearise (1) about a steady state $(n_0,f_0)$ and find the relaxation rate, first in general and then at the crossing $E_F=E_T$.**

*Answer.* In equilibrium capture balances emission, so $e=cn(1-f)/f$. The definition of $E_T$ gives $(1-f)/f=\exp[(E_T-E_F)/kT]$. With $N_c$ the effective density of states, $n=N_c\exp[-(E_C-E_F)/kT]$. In the product $E_F$ cancels:

$$e=c\,n_1,\qquad n_1=N_c\,e^{-D/kT}. \qquad (2)$$

Now put $f=f_0+\delta f$ and $n=n_0+\delta n$ in (1):

$$\frac{d\,\delta f}{dt}=\big[cn_0(1-f_0)-ef_0\big]+c(1-f_0)\,\delta n-(cn_0+e)\,\delta f-c\,\delta n\,\delta f .$$

The bracket vanishes because the initial state is steady. The last term is of second order and is dropped. What remains is a source proportional to $\delta n$ and a decay at the rate $cn_0+e$. The steady state gives $cn_0=ef_0/(1-f_0)$, hence

$$\Gamma=e+cn_0=e\,\frac{(1-f_0)+f_0}{1-f_0}=\frac{e}{1-f_0}. \qquad (3)$$

At the crossing $f_0=1/2$, and therefore

$$\Gamma=2e .$$

An excess of filled traps decays there in two ways. More filled traps emit, which contributes $e$. Fewer empty traps capture, which contributes $cn_0$, and this equals $e$ because $n_0=n_1$.

Closer to the metal $n_0\to0$ and $\Gamma\to e$. This is also the rate after a bias step that removes the free electrons from the trap's surroundings and keeps them away. Towards the neutral bulk $f_0\to1$, and $\Gamma$ becomes much larger than $e$.

**(b) A centre has one empty state and $g$ equivalent filled states. What is the relaxation rate when its bare level, not its effective level, meets $E_F$?**

*Answer.* Let $p_0=1-f$ be the probability of the empty state and $p_i$ that of filled state $i$. Each filled state is reached at rate $a$ and left at rate $e$:

$$\frac{dp_i}{dt}=a\,p_0-e\,p_i .$$

Summing over $i$, with $f=\sum_i p_i$, gives

$$\frac{df}{dt}=g a(1-f)-ef ,$$

so the charge relaxes at $e+ga$. Detailed balance for one filled state gives $a/e=\exp[(E_F-E_{\rm bare})/kT]$. At the bare crossing $a=e$, and the rate is $(1+g)e$ with filling $g/(1+g)$. For $g=2$ this is $3e$ at a filling of $2/3$.

Half filling requires $ga=e$, hence $E_F=E_{\rm bare}-kT\ln g$. This is the effective level, and the rate there is $2e$ for every $g$. The result of part (a) thus belongs to the effective level.

**(c) A small alternating potential changes the local density to $n_0e^{v}$, with $v\propto e^{i\omega t}$ and $|v|\ll1$. Find $\delta f$ and describe the response at the crossing.**

*Answer.* To first order $\delta n=n_0v$. The source term is $c(1-f_0)n_0v=ef_0v$ by the steady-state condition. Replacing $d/dt$ by $i\omega$,

$$\Big(i\omega+\frac{e}{1-f_0}\Big)\delta f=ef_0v
\quad\Longrightarrow\quad
\delta f=\frac{f_0(1-f_0)\,v}{1+i\omega(1-f_0)/e}. \qquad (4)$$

At the crossing,

$$\delta f=\frac{v/4}{1+i\omega/2e}.$$

This is a Debye response with its loss maximum at $\omega=2e$, where $\delta f$ lags by $45^\circ$. Time integration of the full equation (1) at this frequency, with an amplitude of 0.01 in $v$, gives a lag of $45.00^\circ$.

**(d) Traps on both sides of the crossing also respond. Sum (4) over position, taking the field and $v$ as constant across the crossing. Where does the summed loss peak?**

*Answer.* Let $u=(E_F-E_T)/kT$, which increases towards the bulk. Then $f_0=1/(1+e^{-u})$ and $df_0/du=f_0(1-f_0)$. In a field of magnitude $F_T$, $dx=(kT/qF_T)\,du$. With $w=\omega/e$, the sum per unit $v$ is $kT/qF_T$ times

$$K(w)=\int\frac{f_0(1-f_0)\,du}{1+iw(1-f_0)}=\int_0^1\frac{df_0}{1+iw(1-f_0)}=\frac{\ln(1+iw)}{iw}.$$

Since $\ln(1+iw)=\tfrac12\ln(1+w^2)+i\arctan w$,

$$K=\frac{\arctan w}{w}-i\,\frac{\ln(1+w^2)}{2w}. \qquad (5)$$

Setting the derivative of the loss $\ln(1+w^2)/2w$ to zero gives

$$\frac{1}{1+w^2}-\frac{\ln(1+w^2)}{2w^2}=0
\quad\Longrightarrow\quad
\frac{2w^2}{1+w^2}=\ln(1+w^2).$$

The positive root is $w=1.980$, and the loss there is $0.402$. A single Debye process of the same static strength would reach $0.5$.

The measured peak is therefore near $2e$ but not at it. In this sum the relaxation times $(1-f_0)/e$ are spread uniformly between 0 and $1/e$, with mean $1/2e$. For $w\gg1$ the loss falls as $(\ln w)/w$, more slowly than the $1/w$ of a Debye process, because the nearly full traps are fast.

**(e) Find what the alternating trap charge contributes to the capacitance per area, to first order in $N_T/N$.**

*Answer.* Let $\varphi(x)$ be the upward band bending in volts. Without traps,

$$\varphi''=\frac{q}{\varepsilon}(N-n),\qquad n=Ne^{-q\varphi/kT}. \qquad (6)$$

A small bias change $\delta V$ adds $\delta\varphi=h(x)\,\delta V$, where linearising (6) gives $h''=\kappa h$ with $\kappa=q^2n/\varepsilon kT$, $h(0)=1$ and $h\to0$ in the bulk. Differentiating (6) shows that $\varphi'$ obeys the same equation and also vanishes in the bulk. Hence $h(x)=F(x)/F(0)$, with $F=|\varphi'|$.

Multiplying (6) by $\varphi'$ and integrating from the bulk gives, where $q\varphi\gg kT$,

$$F^2=\frac{2qN}{\varepsilon}\Big(\varphi-\frac{kT}{q}\Big).$$

Define lengths by $F(0)=qNW/\varepsilon$ and $F_T=qNL/\varepsilon$. Here $W$ is the depletion width and $L$ the distance from the crossing to the depletion edge, so $h=L/W$ at the crossing. The trap-free capacitance is $-\varepsilon h'(0)=\varepsilon\varphi''(0)/F(0)=\varepsilon/W$.

More bending means fewer electrons, so $v=-qh\,\delta V/kT$ at the crossing. The trap charge per area is

$$\sigma_T=-qN_T\,\frac{kT}{qF_T}\,vK=\frac{qN_T}{F_T}\,\frac LW\,K\,\delta V=\frac{N_T}{N}\,\frac{\varepsilon}{W}\,K\,\delta V .$$

To find its effect on the metal, let $\eta$ be the extra bending it causes at fixed bias. It obeys $\eta''=\kappa\eta+\rho_T/\varepsilon$, where $\rho_T$ is the trap charge density, and vanishes at both ends. Then

$$\int_0^\infty(h\eta''-\eta h'')\,dx=-\eta'(0)=\frac{1}{\varepsilon}\int_0^\infty h\rho_T\,dx\simeq\frac{L}{W}\frac{\sigma_T}{\varepsilon}.$$

The metal charge is $\varepsilon\varphi'(0)$, so it changes by $-(L/W)\sigma_T$. It is the negative plate under reverse bias, and the capacitance therefore rises by

$$\Delta C(\omega)=\frac{\varepsilon}{W}\,\frac{N_T}{N}\,\frac{L}{W}\,K(\omega/e). \qquad (7)$$

This contribution vanishes at high frequency, where the traps cannot follow. The steady trap charge also changes the depletion width, and with it the capacitance, by a relative amount of order $N_T/N$. That change does not depend on frequency and is not part of (7).

With $C=C'-iG/\omega$, the loss in (5) appears in $G/\omega$. The conductance $G\propto\ln(1+w^2)$ itself rises steadily and has no peak.

**(f) Evaluate for n-type GaAs at 300 K: $N=10^{16}$ cm$^{-3}$, $N_T/N=0.01$, $D=0.58$ eV, capture cross-section $\sigma=10^{-13}$ cm$^2$, barrier 0.85 eV, reverse bias 2 V. Use $kT=25.852$ meV, $N_c=4.352\times10^{17}$ cm$^{-3}$ and mean thermal speed $\bar v=4.157\times10^7$ cm/s. The widths are $W=623.5$ nm and $L=255.2$ nm, and $\varepsilon/W=18.32$ nF/cm$^2$.**

*Answer.* Equation (2) gives $n_1=7.854\times10^7$ cm$^{-3}$. With $c=\sigma\bar v$,

$$e=10^{-13}\times4.157\times10^7\times7.854\times10^7\ \text{s}^{-1}=326.5\ \text{s}^{-1}.$$

At the crossing $2e=653$ s$^{-1}$: the relaxation time is 1.53 ms, against an emission time of 3.06 ms. The summed loss peaks at $1.980\times326.5/2\pi=103$ Hz. The capacitance step between high and low frequency is

$$18.32\times0.01\times\frac{255.2}{623.5}\ \text{nF/cm}^2=75\ \text{pF/cm}^2,$$

and at the loss peak $G=1.980\times326.5\times0.402\times75$ pF/cm$^2$ per second, or 19.5 nS/cm$^2$.

Reading the angular frequency of the peak as $e$ would overestimate $e$ by the factor 1.98. At this one temperature and with $\sigma$ known, the trap would appear too shallow by $kT\ln1.98=17.7$ meV.

**(g) How far do the approximations of (d) and (e) move the peak, and what would a real diode add?**

*Answer.* The strength of the response varies across the crossing. Per unit $u$ it is proportional to $h^2/F\propto F$. Since $\varphi=\varphi_T-(kT/q)u$, where $\varphi_T=0.4825$ V is the bending at the crossing, this weight varies as

$$\sqrt{1-2au},\qquad a=\frac{kT}{2(q\varphi_T-kT)}=\frac{25.85}{2(482.5-25.85)}=0.028 .$$

It favours $u<0$, the emptier and slower traps, and so lowers the peak. Including it in the sum gives $\omega=1.926\,e$. A self-consistent solution of Poisson's equation with its small-signal response, at $N_T/N=10^{-4}$, also gives $1.926\,e$. Within this electron-only model, doubling the trap depth at the same total bending reduces $a$ and brings the peak to $1.956\,e$, nearer the sharp limit. This only illustrates the trend: a real level that deep in GaAs would lie near the valence band, where hole emission can no longer be neglected. It would also be deeper than the 0.85 eV barrier, so the electrons carrying the leakage current, roughly $10^{4}$ cm$^{-3}$, would far exceed $n_1\approx10^{-2}$ cm$^{-3}$ and keep the traps filled. A flat $E_F$ requires $D$ well below the barrier height; for $D=0.58$ eV the leakage electrons are only about $10^{-4}$ of $n_1$.

For the diode of part (f) the Poisson solution gives $1.94\,e$, or 101 Hz. Raising $N_T/N$ from $10^{-4}$ to $10^{-2}$ at fixed $N$ thus moves the peak by 0.6%. Equation (7) is a first-order result and loses accuracy as $N_T$ approaches $N$. The constant-field picture becomes poor when $q\varphi_T$ is only a few $kT$. It also overstates the loss at high frequency, by about 10% at $w=10^3$, because the fast traps lie nearer the depletion edge, where the weight is smaller.

The trap parameters are rough values in the regime of the EL3 level in GaAs; the charge state is a model assumption. The largest field, 0.09 MV/cm, is well below a rough breakdown field of 0.4 MV/cm. Real diodes leak: thermionic emission with image-force lowering gives an estimated differential conductance of 1.4 nS/cm$^2$, 7% of the trap signal at the peak. Tunnelling through the top of the barrier matters for the light electrons of GaAs at this field: a WKB estimate that includes it gives about 5 nS/cm$^2$, a quarter of the trap signal. The leakage adds a term $\propto1/\omega$ to $G/\omega$ and has to be subtracted. The temperature must also be well known, since one kelvin more raises $e$, and with it the peak frequency, by 8.5%.

The field can also assist emission. At the crossing, thermally assisted tunnelling raises $e$ by about 4% in an estimate that keeps the exponent alone. The most favourable tunnelling energy in this estimate lies only about $0.1\,kT$ below the band edge, and the result depends on the model of the centre. For a point-like centre whose capture follows the local electron density, the thermal sum over the exact states in a uniform field also gives 4%. A one-dimensional formula that adds the tunnelling paths to the thermal emission gives a factor of 1.9. Coupling to the lattice can raise the factor as well, so the actual increase may be considerably larger than 4%. If the centre were positively charged when empty, Poole–Frenkel lowering along the field would give a factor of about 4.7, or about 2 when averaged over emission directions. Such effects mainly change the absolute rate. Since the field varies across the crossing, they also move the summed peak slightly: with the lowering along the field it shifts from $1.926$ to about $1.96$ times the emission rate at the crossing. As long as the electrons remain in quasi-equilibrium, detailed balance still fixes $e/c=n_1$ for given level energies, so capture is enhanced equally and the local relaxation rate remains twice the actual emission rate.

Two further effects are small. With equal cross-sections, hole emission is about $3\times10^{-4}$ of electron emission. An alternating voltage of 10 mV at the terminals changes the local response at $\omega=2e$ by about 0.2% from its linear value.

## Calculated quantities

```
temperature: 300 K; kT: 25.85 meV
electron mass: 0.067 m0; relative permittivity: 12.9
bulk electron density N: 1.0e+16 cm^-3
trap fraction N_T/N: 0.01
effective trap depth: 0.58 eV
capture cross-section: 1.0e-13 cm2
barrier: 0.85 eV; reverse bias: 2.0 V
band density Nc: 4.352e+17 cm^-3
mean thermal speed: 4.157e+07 cm/s
density n1 at the crossing: 7.854e+07 cm^-3
bulk Fermi level below band: 0.0975 eV
total band bending: 2.752 eV
band bending at the crossing: 0.4825 eV
depletion width W: 623.5 nm
crossing to depletion edge: 255.2 nm
crossing depth, formula: 368.4 nm
crossing depth, Poisson: 368.3 nm
field at the crossing: 0.0358 MV/cm
distance for one kT of bending: 7.22 nm
emission rate e: 326.5 1/s
relaxation rate at crossing: 653.0 1/s
emission time 1/e: 3.063 ms
relaxation time at crossing: 1.531 ms
rate/e, half filling, g=1 and 2: 2.0000, 2.0000
rate/e, bare crossing, g=2: 3.0000
filling at bare crossing, g=2: 0.6667
rate/e in the empty region: 1.0000
local phase lag at omega=2e: 45.00 degrees
summed loss peak, omega/e, sharp limit: 1.9803
summed peak height (Debye 1/2): 0.4024
peak omega/e with varying weight: 1.9259
peak omega/e, Poisson, N_T/N=1e-4: 1.9260
peak omega/e, Poisson, this diode: 1.9385
same, dilute, twice the trap depth: 1.9558
peak frequency, sharp limit: 102.9 Hz
peak frequency, Poisson: 100.7 Hz
depletion capacitance: 18.319 nF/cm2
capacitance step, formula: 74.96 pF/cm2
capacitance step, Poisson: 74.68 pF/cm2
peak conductance, formula: 19.50 nS/cm2
peak conductance, Poisson: 19.22 nS/cm2
depth error if peak is read as e: 17.7 meV
ac amplitude: 10 mV; at crossing: 0.158 kT/q
response change from that amplitude: 0.16 %
hole/electron emission, equal sigma: 3.2e-04
leakage electrons / n1: 1.0e-04
leakage conductance: 1.41 nS/cm2
supply drop / ac potential at crossing: 4.1e-05
degeneracy correction in bulk: 0.81 %
tunnelling factor on e (exponent only): 1.036
Poole-Frenkel factor if charged: 4.69
largest field: 0.0875 MV/cm
rough breakdown field: 0.4 MV/cm
change of e for +1 K: 8.5 %
```
